# Two site spins along a zigzag row of undoped graphene

## Problem

Two static spin vectors $\mathbf S_1,\mathbf S_2$ (dimensionless, in units of $\hbar$) sit on sites of a model graphene sheet. Each couples to the electron spin on its own site through $J\,\mathbf S_i\cdot\mathbf s_i$, with $\mathbf s_i=\tfrac12 c_i^\dagger\boldsymbol\sigma c_i$. The electrons do not interact, hop between nearest neighbours with amplitude $-t$, and fill half of the band at zero temperature. All three parameters are assumed: $t$ = 2.8 eV, bond length $a$ = 0.142 nm, $J$ = 1 eV.

I take $x$ along the zigzag direction. The bonds from an A site to its B neighbours are $a(0,-1)$ and $a(\pm\tfrac{\sqrt3}{2},\tfrac12)$. With the first spin on an A site, the second sits at

- A–A: $\mathbf R=a(\sqrt3\,n,\,0)$,
- A–B, on the same zigzag chain: $\mathbf R=a(\sqrt3(n+\tfrac12),\,\tfrac12)$,

for $n=9$ and $n=10$. I want the coupling $I$ in $E=I\,\mathbf S_1\cdot\mathbf S_2$, to second order in $J$.

## Solution

### From the coupling to a Green function

A field term $h\,s^z_j$ shifts the site energy by $\pm h/2$ for the two spin directions. If $\chi_{ij}$ is the response of the occupation of site $i$, per spin direction, to a site energy at $j$, then $\delta\langle s^z_i\rangle=\tfrac12\chi_{ij}h$. Setting $h=JS^z_1$ and using spin-rotation symmetry,

$$I=\tfrac12J^2\chi_{12},\qquad \chi_{ij}=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}\,G_{ij}(i\omega)G_{ji}(i\omega),\qquad G(i\omega)=(i\omega-H)^{-1}.$$

Here $\omega$ is an energy measured from the band centre, where the Fermi level lies.

### The sign, before any band structure

Let $\eta_i=+1$ on A and $-1$ on B, and let $\Gamma$ be the diagonal matrix of the $\eta_i$. Hopping connects A to B, so $\Gamma H\Gamma=-H$ and

$$\Gamma G(i\omega)\Gamma=(i\omega+H)^{-1}=-G(-i\omega)=-G(i\omega)^\dagger .$$

Element by element, $G_{ji}=-\eta_i\eta_jG_{ij}^*$. Therefore

$$\chi_{ij}=-\eta_i\eta_j\int\frac{d\omega}{2\pi}\,|G_{ij}(i\omega)|^2 ,$$

provided the integral converges. A nonzero coupling is ferromagnetic ($I<0$) on the same sublattice and antiferromagnetic ($I>0$) on opposite ones. The oscillating factors below can change its size but not its sign.

### Long distance: the two valleys

The A–B element of the Bloch Hamiltonian is

$$f(\mathbf k)=-t\left(e^{-ik_ya}+2\cos\tfrac{\sqrt3k_xa}{2}\,e^{ik_ya/2}\right).$$

It vanishes at $\mathbf K=(4\pi/(3\sqrt3a),0)$ and $\mathbf K'=-\mathbf K$. To first order in $\mathbf q$, with $v=\tfrac32ta$ (energy times length),

$$f(\mathbf K+\mathbf q)=v(q_x+iq_y),\qquad f(\mathbf K'+\mathbf q)=-v(q_x-iq_y).$$

For $R\gg a$ I keep these linear forms. The cell area is $A_c=\tfrac{3\sqrt3}{2}a^2$, and

$$\int\frac{d^2q}{(2\pi)^2}\frac{e^{-i\mathbf q\cdot\mathbf R}}{\omega^2+v^2q^2}=\frac{K_0(|\omega|R/v)}{2\pi v^2}.$$

A factor $q_x\pm iq_y$ becomes $i(\partial_x\pm i\partial_y)$ acting on the right-hand side. This turns $K_0$ into $K_1$ and brings in $e^{\pm i\theta_R}$, where $\theta_R$ is the angle of $\mathbf R$ from the $x$ axis:

$$G_{AA}=-\frac{i\omega A_c}{2\pi v^2}K_0\left(e^{-i\mathbf K\cdot\mathbf R}+e^{-i\mathbf K'\cdot\mathbf R}\right),$$

$$G_{AB}=\frac{i|\omega|A_c}{2\pi v^2}K_1\left(e^{-i\mathbf K\cdot\mathbf R+i\theta_R}-e^{-i\mathbf K'\cdot\mathbf R-i\theta_R}\right).$$

Squaring gives the valley interference. The remaining integrals, in $x=\omega R/v$, are

$$\int_0^\infty x^2K_0^2\,dx=\frac{\pi^2}{32},\qquad \int_0^\infty x^2K_1^2\,dx=\frac{3\pi^2}{32}.$$

Their ratio is the factor 3 between the two couplings. Inserting $v$ and $A_c$,

$$I_{AA}=-C\,\frac{1+\cos[(\mathbf K-\mathbf K')\cdot\mathbf R]}{(R/a)^3},\qquad
I_{AB}=3C\,\frac{1+\cos[(\mathbf K-\mathbf K')\cdot\mathbf R+\pi-2\theta_R]}{(R/a)^3},$$

$$C=\frac{9J^2}{256\pi t}.$$

The units are eV²/eV = eV, and $C$ = 0.00400 eV.

### The zigzag phases

For A–A pairs $(\mathbf K-\mathbf K')\cdot\mathbf R=8\pi n/3$. The bracket is 2 when $n$ is a multiple of 3 and $\tfrac12$ otherwise.

For A–B pairs the phase is $8\pi(n+\tfrac12)/3+\pi-2\theta_R$, with $\tan\theta_R=1/[\sqrt3(2n+1)]$:

- $n=9$: the bracket is $1+\cos(\pi/3-2\theta_R)$ = 1.55.
- $n=10$: the bracket is $1-\cos2\theta_R=2\sin^2\theta_R=a^2/(2R^2)$.

The last case is a trap. The supposed $R^{-3}$ term has become an $R^{-5}$ term. The next term of $f$, which I dropped, is smaller than the linear one by a factor of order $qa\sim a/R$. Its effect on $G_{AB}$, once squared, enters at the same order $R^{-5}$. The linear form is not enough there, so I use the full band.

### Check with the full band

Put $u=\sqrt3k_xa/2$, $c=\cos u$, $\epsilon=\omega/t$, $A=\epsilon^2+1+4c^2$ and $S=\sqrt{A^2-16c^2}$. The $k_y$ integral is elementary, and what remains is

$$g=\frac2\pi\int_0^{\pi/2}\frac{\cos(2nu)}{S}\,du,\qquad
h=\frac2\pi\int_0^{\pi/2}\frac{\cos[(2n+1)u]}{S}\left(2c-\frac{4c}{S+A}\right)du,$$

with $G_{AA}=-i\epsilon g/t$ and $G_{AB}=h/t$. Taking the $k_x$ integral first, by residues, gives $h$ in a second form, which I use for the numbers. With $\varphi=3k_ya/2$, $m=2n+1$ and $p_\pm=\sqrt{5\pm4\cos\varphi+\epsilon^2}$, let $\cosh\alpha=(p_++p_-)/4$ and $\cos\beta=(p_--p_+)/4$, where $\alpha>0$ and $0<\beta<\pi$, so that $2\sin\beta\sinh\alpha=\sqrt{\sin^2\varphi+\epsilon^2}$. Then

$$h=\frac2\pi\int_0^{\pi/2}e^{-m\alpha}\,\frac{\sin(m\beta)\sin\beta\cosh\alpha-\cos(m\beta)\cos\beta\sinh\alpha}{2(\sin^2\beta+\sinh^2\alpha)}\,d\varphi .$$

The couplings are

$$I_{AA}=-\frac{J^2}{2\pi t}\int_0^\infty\epsilon^2g^2\,d\epsilon,\qquad I_{AB}=\frac{J^2}{2\pi t}\int_0^\infty h^2\,d\epsilon .$$

### Numbers

| Pair | $R$ (nm) | $I$, two-valley formula (eV) | $I$, full band (eV) |
|---|---|---|---|
| A–A, $n=9$ | 2.21 | −2.11 × 10⁻⁶ | −2.06 × 10⁻⁶ |
| A–A, $n=10$ | 2.46 | −3.85 × 10⁻⁷ | −4.73 × 10⁻⁷ |
| A–B, $n=9$ | 2.34 | 4.17 × 10⁻⁶ | 4.37 × 10⁻⁶ |
| A–B, $n=10$ | 2.58 | 3.01 × 10⁻⁹ | 4.76 × 10⁻⁸ |

For $n=9$ the two columns agree within a tenth for A–A and within a fifth for A–B. For the A–B pair at $n=10$ the full band gives more than five times the two-valley value, so I discard the latter and keep 4.76 × 10⁻⁸ eV.

**Answer.** In this model both A–A pairs favour parallel spins and both A–B pairs favour antiparallel spins. At $n=9$ the full-band couplings are −2.06 × 10⁻⁶ eV for A–A and 4.37 × 10⁻⁶ eV for A–B.